# Counting quarter-wave mirror pairs for 99.9 percent reflection

## Problem

A mirror is built from $N$ pairs of layers. Each pair has one layer of index $n_H=3.5$ and one of index $n_L=3.0$, and each layer is a quarter wavelength thick at the design wavelength $\lambda$, measured inside the layer. The stack lies between two half-spaces of the same real index $n_0$. Light of wavelength $\lambda$ arrives at normal incidence. Except where stated, the layers are lossless and the interfaces abrupt.

(a) Find the power reflectance $R$ as a function of $N$, and show how it depends on $n_0$ and on the order of the layers in a pair.

(b) Find the smallest whole number of pairs for which $R\ge 0.999$.

(c) Light now comes from a medium of index 3.5, and air of index 1 lies beyond the mirror. Find the new number of pairs for each order of the layers.

(d) With identical outer media again, how far may $n_L$ rise before the number found in (b) is no longer enough?

(e) Take $\lambda=980$ nm and $n_0=3.5$, with the high-index layer first. Estimate how the number of pairs changes if the layers absorb with a power coefficient $\alpha=5\ \mathrm{cm^{-1}}$, if each interface is a linear index ramp 20 nm long, or if the mirror warms by 60 K at fixed laser wavelength. For the warming, let every index rise by the relative amount $7\times10^{-5}$ per kelvin.

## Solution

### (a) Reflectance of the stack

Let $z$ point from the incident side to the exit side, let fields vary in time as $e^{-i\omega t}$, and put $k_0=2\pi/\lambda$. In a layer of index $n$ the transverse electric field obeys

$$\frac{d^2E}{dz^2}+n^2k_0^2E=0 .$$

In non-magnetic media at normal incidence, continuity of the tangential electric and magnetic fields makes $E$ and $dE/dz$ continuous. It is therefore useful to define

$$G=\frac{1}{ik_0}\frac{dE}{dz},\qquad Y=\frac{G}{E}.$$

Both $G$ and the admittance $Y$ are continuous across every interface. A wave $e^{ink_0z}$ travelling forward has $Y=n$.

**One layer.** Inside a layer that begins at $z=0$ and ends at $z=d$,

$$E=a\,e^{ink_0z}+b\,e^{-ink_0z},\qquad G=n\left(a\,e^{ink_0z}-b\,e^{-ink_0z}\right).$$

At the front, $E(0)=a+b$ and $G(0)=n(a-b)$. A quarter-wave layer has $d=\lambda/(4n)$, so $nk_0d=\pi/2$ and the two exponentials at the back are $i$ and $-i$. Hence

$$E(d)=i(a-b)=\frac{i}{n}G(0),\qquad G(d)=in(a+b)=in\,E(0).$$

Dividing the second result by the first gives $Y(d)=n^2/Y(0)$, or

$$Y(0)=\frac{n^2}{Y(d)} .$$

**The whole stack.** Let the exit medium have index $n_s$. It contains only an outgoing wave, so the admittance at the back of the stack is $n_s$. Suppose that the high-index layer comes first in each pair, as seen by the incident light. Working back from the exit, the low-index layer changes $n_s$ to $n_L^2/n_s$, and the high-index layer changes this to

$$\frac{n_H^2}{n_L^2/n_s}=n_s\left(\frac{n_H}{n_L}\right)^2 .$$

Each further pair supplies the same factor. With $q=n_H/n_L$, the admittance at the front is

$$Y=n_s\,q^{2N}.$$

If the low-index layer comes first, $n_H$ and $n_L$ change places and $Y=n_s\,q^{-2N}$.

**Reflection.** For an incident wave of unit amplitude and a reflected wave of amplitude $r$ at the front surface, $E=1+r$ and $G=n_0(1-r)$. Therefore

$$Y=n_0\frac{1-r}{1+r}\quad\Longrightarrow\quad r=\frac{n_0-Y}{n_0+Y}.$$

For identical outer media, $n_s=n_0$. The outer index then cancels, and with the high-index layer first

$$r=\frac{1-q^{2N}}{1+q^{2N}}=\frac{q^{-N}-q^{N}}{q^{-N}+q^{N}}=-\tanh(N\ln q).$$

The second form follows on dividing numerator and denominator by $q^N$. Reversing the order of the layers replaces $q$ by $1/q$, which changes the sign of $r$ but not its size. In both cases

$$\boxed{R=\tanh^2\!\left(N\ln\frac{n_H}{n_L}\right)}$$

and $R$ does not depend on $n_0$.

This formula was tested against a direct numerical solution of the boundary conditions at all interfaces. For outer indices 1.0, 1.5 and 3.5, both layer orders, and 1, 5, 26 and 27 pairs, the two values of $R$ differed by less than $10^{-10}$.

The formula has a simple reading when $n_0=n_H$ and the high-index layer comes first. That first layer is then optically part of the incident medium, and $2N$ interfaces remain. Each reflects an amplitude of size

$$\frac{n_H-n_L}{n_H+n_L}=\frac{q-1}{q+1}=\tanh\!\left(\tfrac12\ln q\right)\approx\tfrac12\ln q .$$

The steps alternate in sign, and the round trip through a quarter-wave layer adds a phase $\pi$, so the reflections add in phase. While the total is small, $2N$ of them give $N\ln q$, in agreement with $\tanh x\approx x$. For larger $N$ the hyperbolic tangent accounts for the weakening of the wave and for multiple reflections, and keeps $R$ below 1.

### (b) The number of pairs

Since $q>1$, $R$ rises steadily with $N$. The condition $R\ge0.999$ is therefore equivalent to

$$N\ge\frac{\operatorname{artanh}\sqrt{0.999}}{\ln(3.5/3.0)} .$$

The square root is $0.9994999$ and its inverse hyperbolic tangent is $4.14677$. The logarithm in the denominator is $0.154151$. Thus

$$N\ge\frac{4.14677}{0.154151}=26.90,$$

and the smallest whole number is

$$\boxed{N=27}.$$

The neighbouring values confirm the rounding:

| Pairs | $R$ (percent) | $1-R$ (ppm) |
|---|---:|---:|
| 26 | 99.868 | 1320 |
| 27 | 99.903 | 970 |
| 28 | 99.929 | 713 |

The allowed missing power is 1000 ppm, so 27 pairs meet the target with only 30 ppm to spare.

For a strong mirror the missing power has a simple form. From $1-\tanh^2x=1/\cosh^2x$,

$$1-R=\frac{4}{(q^N+q^{-N})^2}\approx4q^{-2N},$$

because $q^{-N}$ is then much smaller than $q^N$. Each added pair multiplies the missing power by $q^{-2}=(3.0/3.5)^2=0.735$.

The limit of weak contrast shows what controls the count. With $\Delta n=n_H-n_L$ and mean index $\bar n$, $\ln q\approx\Delta n/\bar n$, so

$$N\approx4.147\,\frac{\bar n}{\Delta n}.$$

For the present indices this gives $4.14677\times3.25/0.5=26.95$, close to the full result. As $\Delta n\to0$ the required number grows without bound.

### (c) Air beyond the mirror

With different outer media the ratio $n_s/n_0$ no longer cancels. Put $\rho=Y/n_0$. Then

$$r=\frac{1-\rho}{1+\rho}=-\tanh\!\left(\tfrac12\ln\rho\right),$$

and the target requires $|\ln\rho|\ge2\times4.14677=8.2935$. Here $n_0=3.5$, $n_s=1$ and $\ln3.5=1.2528$.

With the high-index layer first, $\rho=q^{2N}/3.5$, so $\ln\rho=2N\ln q-1.2528$. This is negative for the first few pairs, but its size there is at most 1.2528, far below the requirement. The target is met on the positive side, when

$$N\ge\frac{8.2935+1.2528}{2\times0.154151}=30.96,$$

which means 31 pairs.

With the low-index layer first, $\rho=q^{-2N}/3.5$, so $|\ln\rho|=2N\ln q+1.2528$. The condition becomes

$$N\ge\frac{8.2935-1.2528}{2\times0.154151}=22.84,$$

which means 23 pairs.

The difference comes from the last interface. In the first arrangement the stack ends with a low-index layer, and a reflection in phase with the others would need a step up in index. The step down to air opposes them. In the second arrangement the stack ends with a high-index layer. A step down is then what is needed, and the large step to air helps. The answer 27 thus belongs to identical outer media. It cannot be carried over to a mirror with a semiconductor on one side and air on the other.

### (d) Margin in the low index

Keep $n_H=3.5$ and $N=27$, and adjust the low-index layers so that they remain a quarter wave thick. The target requires

$$27\ln\frac{3.5}{n_L}\ge4.14677 ,$$

or

$$n_L\le3.5\,e^{-4.14677/27}=3.0017 .$$

The margin is $0.0017$, about 0.06 percent of $n_L$. Indices known only to two figures therefore do not fix the count for a real mirror: rounding alone allows anything from 23 pairs (indices 3.55 and 2.95) to 34 pairs (indices 3.45 and 3.05). The number 27 is the answer for the stated values, 3.5 and 3.0, taken as given.

### (e) Absorption, grading and warming

At 980 nm the layers are $980/(4\times3.5)=70.0$ nm and $980/(4\times3.0)=81.7$ nm thick. Twenty-seven pairs measure 4095 nm, or about 4.1 µm.

**Absorption.** Give a layer the complex index $\tilde n=n+i\kappa$, with $\alpha=2k_0\kappa$. The power flux is proportional to $\operatorname{Re}(E^*G)$. From the definition of $G$ and the wave equation,

$$\frac{dE}{dz}=ik_0G,\qquad\frac{dG}{dz}=ik_0\tilde n^2E ,$$

so that

$$\frac{d}{dz}\operatorname{Re}(E^*G)=\operatorname{Re}\!\left(-ik_0|G|^2+ik_0\tilde n^2|E|^2\right)=-2k_0n\kappa|E|^2=-\alpha n|E|^2 .$$

An incident wave of unit amplitude carries the flux $n_0$ in the same units. The absorbed fraction is therefore

$$A=\frac{1}{n_0}\int\alpha\,n\,|E|^2\,dz .$$

To first order in $\alpha$, the field of the lossless mirror may be used. For a nearly perfect mirror with the high-index layer first, $r\approx-1$. At the front $E\approx0$ and $G\approx2n_0$. The field in the first layer is then

$$E=\frac{2in_0}{n_H}\sin(n_Hk_0z),$$

and the mean of $|E|^2$ over the quarter wave is $2n_0^2/n_H^2$. At the end of this layer $|E|=2n_0/n_H$ and $G=0$. In the low-index layer the field falls from this value to zero as a cosine, with the same mean square. At its end $|G|=n_L(2n_0/n_H)$, by the quarter-wave relation $G(d)=inE(0)$. The next pair thus begins with $E=0$ and with $|G|$ reduced by the factor $n_L/n_H$, and its absorbed power is reduced by the square of this factor.

Each layer has $n\,d=\lambda/4$, so the first pair absorbs

$$\frac{\alpha}{n_0}\cdot\frac{\lambda}{2}\cdot\frac{2n_0^2}{n_H^2}=\frac{\alpha\lambda n_0}{n_H^2}.$$

Summing the geometric series over many pairs gives

$$A=\frac{\alpha\lambda n_0}{n_H^2}\,\frac{1}{1-n_L^2/n_H^2}=\frac{\alpha\lambda n_0}{n_H^2-n_L^2}.$$

Unlike the lossless reflectance between identical media, this depends on $n_0$ and on the order of the layers; the form given holds with the high-index layer first. With $\alpha=5\times10^{-7}\ \mathrm{nm^{-1}}$,

$$A=\frac{5\times10^{-7}\times980\times3.5}{12.25-9.00}=5.28\times10^{-4},$$

or 528 ppm. Added to the 970 ppm transmitted by 27 pairs, it makes the missing power about 1498 ppm. The direct calculation with complex indices gives $R=99.850$ percent, in agreement.

To restore the target, transmission may take no more than $1000-528=472$ ppm. From $4q^{-2N}\le4.72\times10^{-4}$,

$$N\ge\frac{\ln\left(4/4.72\times10^{-4}\right)}{2\times0.154151}=29.3,$$

so 30 pairs are needed. At 30 pairs the transmitted part is about $970\times0.735^3\approx385$ ppm, and more than half of the missing power is absorbed.

More pairs reduce the transmission but not $A$. For this stack, with the high-index layer first, the target is out of reach once $A$ exceeds 0.001, which happens for

$$\alpha>\frac{0.001\,(n_H^2-n_L^2)}{\lambda n_0}=9.5\ \mathrm{cm^{-1}} .$$

With the low-index layer first, $r\approx+1$ and the front of the stack is a maximum of the field. The mean of $|E|^2$ is then 2 in the first layer and $2n_L^2/n_H^2$ in the second, and the same sum gives $A=\alpha\lambda(n_H^2+n_L^2)/[2n_0(n_H^2-n_L^2)]$. For $n_0=3.5$ this is 458 ppm, 29 pairs suffice, and the limit on $\alpha$ rises to $10.9\ \mathrm{cm^{-1}}$. The gain arises because, when $n_0=n_H$, a first high-index layer absorbs without reflecting.

**Graded interfaces.** Let each ramp replace equal lengths of the two adjoining layers, which leaves the optical thickness of a pair unchanged. A small step $dn$ reflects the amplitude $-dn/(2n)$. For weak contrast, $n$ in this denominator may be replaced by the mean index, and a ramp of length $g$ then spreads the reflection evenly over its length. Relative to the centre of the ramp, a part at $z$ returns with the phase $2kz$, where $k=2\pi\bar n/\lambda$. The reflection of the abrupt interface is therefore multiplied by

$$s=\frac1g\int_{-g/2}^{g/2}e^{2ikz}\,dz=\frac{\sin kg}{kg}.$$

For $g=20$ nm, $kg=2\pi\times3.25\times20/980=0.417$ and $s=0.971$. At leading order in the contrast, the exponent $N\ln q$ is the sum of the interface reflections, so it becomes $sN\ln q$. The required number rises to $26.90/0.971=27.7$, which means 28 pairs. A calculation with the ramps divided into thin slices gives the same factor, 0.971, and the same count. With 27 pairs it gives $R=99.877$ percent.

**Warming.** If all indices rise by the same factor, $q$ does not change, but the wavelength at which the layers are a quarter wave thick does. Neglecting thermal expansion and dispersion, the centre of the mirror moves by

$$980\ \mathrm{nm}\times7\times10^{-5}\times60=4.1\ \mathrm{nm}$$

to longer wavelength. The fixed laser line then lies 4.1 nm on the short side of the centre. The calculated limit on that side for 27 pairs is 4.7 nm, so the target is still met, with $R=99.901$ percent. The margin is narrow: a warming of 70 K with the same coefficient would already require 28 pairs, and adding a thermal expansion of $5.7\times10^{-6}$ per kelvin at 60 K lowers $R$ to 99.9003 percent. If instead the laser wavelength is set by a cavity whose indices all rise by the same factor, it moves with the mirror and this detuning disappears.

**All three together.** Absorption, grading and warming lower the reflectance of 27 pairs to 99.82 percent. Reaching the target then takes 31 pairs.

### Comparison with a laser mirror

The example resembles an AlGaAs mirror in a surface-emitting laser near 980 nm. Indices of about 3.5 for the gallium-rich layers and 3.0 for the aluminium-rich layers are rough values. The absorption, ramp length and thermal coefficient are likewise rough inputs. Doped mirrors absorb, and their interfaces can be graded to lower the electrical resistance, so both idealizations can fail in such devices. For the inputs used here absorption matters most: alone it raises the count from 27 to 30, while grading alone raises it to 28 and warming by 60 K alone narrowly leaves it at 27. A mirror through which the light leaves into air also breaks the condition of identical outer media, and part (c) shows that this can change the count by four in either direction. Dispersion, beam divergence, scattering and errors in layer thickness have not been included. The numerical output lists the main computed values.

## Computed values

```
high index, low index: 3.5, 3.0
index of both outer media: 3.5
target reflectance: 99.9 percent
design wavelength: 980 nm
high-index layer thickness: 70.00 nm
low-index layer thickness: 81.67 nm
square root of target: 0.9994999
artanh of that root: 4.14677
ln(high index / low index): 0.154151
continuous number of pairs: 26.901
whole pairs needed, ideal mirror: 27
26 pairs: R = 99.8680 percent, 1-R = 1319.9 ppm
27 pairs: R = 99.9030 percent, 1-R = 969.9 ppm
28 pairs: R = 99.9287 percent, 1-R = 712.7 ppm
approximate 1-R, 27 pairs: 970.4 ppm
mirror thickness: 4095 nm
pairs, air beyond, high layer first: 31
pairs, air beyond, low layer first: 23
largest low index for 27 pairs: 3.00170
margin in low index: 0.00170
absorption coefficient: 5.0 1/cm
absorbed power, formula: 527.7 ppm
R of 27 pairs with absorption: 99.8503 percent
pairs needed with absorption: 30
absorption limit for target: 9.48 1/cm
grading length: 20 nm
grading factor, formula: 0.9713
grading factor, computed: 0.9713
R of 27 pairs with grading: 99.8767 percent
pairs needed with grading: 28
detuning limit, longer wavelength: 4.74 nm
detuning limit, shorter wavelength: -4.70 nm
heating: 60 K
relative index rise: 7.0e-05 per K
shift of mirror centre: 4.12 nm
R of 27 pairs when heated: 99.9007 percent
pairs needed when heated: 27
R of 27 pairs, all three effects: 99.8199 percent
pairs needed, all three effects: 31
```
